# Operation Counts and Crossover Sizes for Four Routes to TDDFT Spectra, part 2

We count the real additions, multiplications and divisions that full diagonalization, Davidson, Lanczos and real-time propagation need, in dense algebra, for the spectrum at \(\omega\le\omega_w\) with half-width \(\eta\). Hartree atomic units are used. The system is closed-shell with real orbitals of energies \(\varepsilon_i\), treated by time-dependent density functional theory with an adiabatic kernel and no exact exchange. Each of its \(N\) units adds \(o\) occupied orbitals, \(v\) virtual orbitals and \(a\) auxiliary functions:

\[
N_o=oN,\quad N_v=vN,\quad N_b=N_o+N_v,\quad M=aN,\quad n=N_oN_v=ovN^2 .
\]

\(D\) is the diagonal matrix of orbital energy differences, \(d\) the vector of dipole elements, and \(K=BB^T\) the kernel, taken as positive. The \(n\times M\) factor \(B\) is taken as given; forming it from three-index integrals would cost \(\propto N^4\). With \(z=\omega+i\eta\), \(s=D^{1/2}d\) and \(\Omega=D^2+4D^{1/2}KD^{1/2}\), whose eigenvalues are the squared excitation energies \(\omega_I^2\), the polarizability is \(\alpha=4G\), where

\[
G(\omega)=s^T(\Omega-z^2)^{-1}s=\sum_I\frac{g_I^2}{\omega_I^2-z^2},\qquad \sum_I g_I^2=s^Ts\equiv S_0 .
\]

All \(\omega_I\) lie below \(\Lambda\). An error \(\Delta G\) is measured by

\[
\delta=\frac{2\omega\eta}{S_0}|\Delta G| ,
\]

with tolerance \(\epsilon\) and \(L=\ln(4/\epsilon)\).

The costs found so far are

\[
C_{\rm full}=\tfrac43n^3+n^2M ,
\]

\[
C_{\rm Dav}=4nMs_D+\Big(7+\frac3p\Big)ns_D^2+\Big[\frac{p^2(p+1)^2}{3}+\frac{p(p+1)(2p+1)}{3}\Big]m^3 ,
\]

\[
C_{\rm Lan}=3\min(k,n)\,4nM .
\]

Davidson seeks \(m=fn\) roots with \(p\) basis vectors per root, \(s_D=pm\) in total. Lanczos and real time are run three times, once per field direction; \(k\approx\Lambda L/(4\eta)\) Lanczos steps per direction guarantee the tolerance.

In the band model, occupied and virtual levels uniformly fill bands of widths \(W_o\) and \(W_v\) separated by a gap \(g\). The fraction of orbital pairs inside the window is

\[
f=\frac{(\omega_w-g)^2}{2W_oW_v},\qquad \omega_w-g\le\min(W_o,W_v).
\]

The numerical tests use this model with coupling. The example has \(o=4\), \(v=16\), \(a=60\), \(\Lambda=2\), \(\omega_w=0.4\), \(\eta=0.005\), \(g=0.2\), \(W_o=0.4\) and \(W_v=1.2\) hartree, \(\epsilon=10^{-4}\), \(L=10.6\), \(f=0.0417\), \(p=4\) and \(k\approx1060\).

## Real-time propagation

In an orthonormal basis the orbital vectors obey \(i\,dc_i/dt=(H[\rho]-\varepsilon_i)c_i\), for which the ground state is a fixed point. A weak kick \(\kappa\,\delta(t)\,d\) excites the modes \(\omega_I\). From \(\int_0^\infty e^{izt}\sin\omega_It\,dt=\omega_I/(\omega_I^2-z^2)\) and \(\alpha=4G\), the induced dipole is

\[
\delta\mu(t)=-4\kappa\sum_I\frac{g_I^2}{\omega_I}\sin\omega_It ,\qquad G=-\frac1{4\kappa}\int_0^\infty e^{izt}\,\delta\mu(t)\,dt .
\]

**Duration.** Stopping at \(T\) removes, for each line, an integral of size at most \(\tfrac12e^{-\eta T}[1/\eta+1/(\omega+\omega_I)]\). After multiplication by \(g_I^2/\omega_I\) and \(2\omega\eta/S_0\), the sum over lines obeys

\[
\delta\le e^{-\eta T}\max_I\frac{\omega}{\omega_I}\Big(1+\frac{\eta}{\omega+\omega_I}\Big).
\]

Here \(\omega\le0.4\) and \(\omega_I\ge g=0.2\) hartree, so the maximum is little above 2. The choice \(T=L/\eta\), for which \(e^{-\eta T}=\epsilon/4\), keeps the truncation error below \(\epsilon\).

**Time step.** About a fixed point, a Runge–Kutta step for small deviations is the same scheme applied to the linearized equation. Each mode is then multiplied per step by the fourth-order Taylor polynomial of \(e^{-i\phi}\), with \(\phi=\omega_I\Delta t\):

\[
R=1-\frac{\phi^2}{2}+\frac{\phi^4}{24}-i\Big(\phi-\frac{\phi^3}{6}\Big),\qquad |R|^2=1-\frac{\phi^6}{72}+\frac{\phi^8}{576}.
\]

The terms in \(\phi^2\) and \(\phi^4\) cancel. Stability, \(|R|\le1\), requires \(\phi\le2\sqrt2\). The first missing Taylor term is \((-i\phi)^5/120=-i\phi^5/120\), so \(R\approx e^{-i\phi}(1+i\phi^5/120)\), and the line is lowered by \(\omega_I(\omega_I\Delta t)^4/120\). With \(y=\Lambda\Delta t=2\), \(\Delta t=1\) a.u., and the shift at the window top is \(0.4\times0.4^4/120=8.5\times10^{-5}\) hartree, or 1.7% of \(\eta\), to leading order; the exact phase of \(R\) gives \(8.05\times10^{-5}\) hartree, or 1.6%.

**Cost.** The number of evaluations per direction is

\[
\frac{4T}{\Delta t}=\frac{4\Lambda L}{y\eta}\approx8480 .
\]

In each, the density matrix from the real and imaginary orbital parts costs \(4N_b^2N_o\). Contracting its \(N_b^2/2\) distinct elements with the auxiliary functions costs \(N_b^2M\), and forming the potential as much again. Applying \(H\) to both parts costs \(4N_b^2N_o\). Hence

\[
C_{\rm RT}=3\,\frac{4\Lambda L}{y\eta}\,(2N_b^2M+8N_b^2N_o).
\]

This count takes the three-index integrals as given in the orthonormal basis. Transforming them costs order \(N^4\); staying in the atomic-orbital basis instead adds \(4N_b^2N_o\) per evaluation for the inverse overlap, about 10% here. The count also takes the potential as linear in the fitted density, which suffices for a weak kick. Re-evaluating the exchange-correlation potential on a grid is not included. With \(10^4\) to \(3\times10^4\) grid points per unit it would move the crossover with full diagonalization found below from \(N\approx16\) to 80–120 in dense algebra on the orbitals, or to 23–29 through the fitted density.

The tolerance \(\epsilon\) covers the truncation in time, not the line shift, the numerical damping or the sampling of the integral, so this budget does not guarantee \(\delta\le\epsilon\) overall. In the test at \(N=3\) and \(\eta=0.02\) hartree, the imaginary part of \(G\) differed from full diagonalization by at most 1.7% of its highest value in the window. The line shift is then 0.4% of \(\eta\) at most, too small to explain the whole difference. The scheme damps the lines above the window: the formula above gives \(|R|^2\approx0.988\) at \(\phi=1\), an added half-width of 0.006 hartree, and \(|R|^2\approx0.72\) at \(\phi=1.8\), where the lines of the model end. The tails of these broadened lines reach into the window. When phase error, damping and sampling act one at a time in the linearized dynamics of the model, damping gives most of the difference, chiefly through the lines between about 0.6 and 1.5 hartree rather than those at the top. Sampling acts mainly on the real part: the integrand has slope \(S_0\) at \(t=0\), so the trapezoid rule lowers \(G\) by \(\Delta t^2S_0/12\). This is \(\delta=\omega\eta\Delta t^2/6\approx3.3\times10^{-4}\) in the example, above \(\epsilon\) unless this known constant is added back or \(\Delta t\) is halved.

## Comparison

One Lanczos step costs \(4\cdot64\cdot60\,N^3=15360N^3\) operations. One real-time evaluation costs \((2\cdot400\cdot60+8\cdot400\cdot4)N^3=60800N^3\). The total costs, in operations, are:

| \(N\) | full | Davidson | Lanczos | real time |
|---|---|---|---|---|
| 3 | 3.1e8 | 8.4e7 | 7.2e8 | 4.2e10 |
| 10 | 3.7e11 | 7.6e10 | 4.9e10 | 1.5e12 |
| 30 | 2.6e14 | 4.8e13 | 1.3e12 | 4.2e13 |
| 100 | 3.5e17 | 6.2e16 | 4.9e13 | 1.5e15 |

**Against full diagonalization.** Dropping \(n^2M\) and equating the rest gives

\[
N^3_{\rm Lan}=\frac{3k\cdot4ova}{\frac43(ov)^3}=\frac{9ka}{(ov)^2}=\frac{9\cdot1060\cdot60}{64^2}\approx140,\qquad N_{\rm Lan}\approx5.2,
\]

\[
N^3_{\rm RT}=\frac{3\cdot8480\cdot60800}{\frac43\,64^3}\approx4430,\qquad N_{\rm RT}\approx16.4 .
\]

With \(n^2M\) kept, the crossovers are at \(N\approx5.0\) (\(n\approx1600\)) and \(N\approx16\) (\(n\approx17000\)).

**Against Davidson.** Lanczos becomes cheaper at \(N\approx8.5\) (\(n\approx4600\)) and real time at \(N\approx29\) (\(n\approx53000\)). A smaller \(p\) moves both sizes up.

These sizes belong to the step budgets derived above. Both budgets vary as \(\Lambda L/\eta\), so the leading sizes vary as \((\Lambda L/\eta)^{1/3}\), for Lanczos only while \(n>k\) at the crossover. Once \(k\) exceeds \(n\), \(C_{\rm Lan}=12n^2M\) equals \(C_{\rm full}\) at \(n=8.25M\), or \(N\approx7.7\). In this count the Lanczos crossover with full diagonalization cannot pass that size, and dividing \(\eta\) by 8 moves it only from 5.0 to 7.7. Dividing \(\eta\) by 8 doubles the real-time crossover; the program finds a factor 2.01. If Lanczos converges with a third of its guaranteed steps, its leading crossover falls by \(3^{1/3}\approx1.4\). The real-time duration is similarly generous: in the model at \(N=4\), for \(\eta=0.005\) and 0.02 hartree, the truncation error alone stays below \(\epsilon\) from \(\eta T\approx3.5\) to 4.3 instead of \(L=10.6\), while Lanczos needs 0.22 to 0.36 of its guaranteed steps. At fixed \(o\), \(v\) and \(a\), a larger \(\Lambda\) raises the crossovers, for Lanczos only until \(k\) exceeds \(n\) at the crossover (against full diagonalization, near \(\Lambda\approx7\) hartree). Core electrons or a larger basis raise \(\Lambda\) but also change \(o\), \(v\) and \(a\); since, for example, \(N^3_{\rm Lan}\propto\Lambda a/(ov)^2\), the net direction must be computed case by case.

**Lanczos and real time.** Once \(n>k\), their ratio does not depend on \(N\). It is the ratio of evaluations to steps, \(16/y=8\), times the ratio of unit costs, \(60800/15360\approx4.0\), or about 32. There is no large-\(N\) crossover between them in this count, which leaves out the \(N^4\) cost of forming \(B\); charging that cost to Lanczos alone does not create one, because \(K\) can also be applied without forming \(B\), through the same three-index integrals as in real time. A step then costs \(2N_b^2M+4N_b^2N_o+4N_bN_oN_v=59520N^3\), which is the cheaper route above \(N\approx400\) and leaves a ratio of about 8. The ratio compares budgets for a weak-field spectrum. Real-time propagation also treats strong fields, which this Lanczos scheme does not, but the step analysis and the linear potential counted here apply only to weak ones.

**Full and Davidson.** Here the width of the window matters. Let \(c_pn^3\) be the sum of the \(n^3\) terms of \(C_{\rm Dav}\). Then

\[
C_{\rm full}-C_{\rm Dav}=\Big(\frac43-c_p\Big)n^3+(1-4pf)\,n^2M .
\]

For \(p=4\) and \(f=0.0417\),

\[
c_p=16\cdot7.75f^2+193f^3\approx0.229,\qquad 4pf\approx0.67 .
\]

Both brackets are positive, so Davidson is cheaper at every size, by a factor that tends to \(1.333/0.229\approx5.8\). Widening the window raises \(c_p\) to \(\tfrac43\) at \(f\approx0.097\), which is \(\omega_w\approx0.505\) hartree (13.7 eV). Beyond that edge full diagonalization is cheaper at all sizes in the count with \(p=4\). The edge depends on \(p\): for \(p=3\), \(c_p=72f^2+76f^3\) reaches \(\tfrac43\) at \(f\approx0.128\), or \(\omega_w\approx0.55\) hartree. For \(p=4\) and \(1/16<f<0.097\) the brackets have opposite signs, and the difference vanishes at \(N=a(4pf-1)/[ov(\tfrac43-c_p)]\): full diagonalization is cheaper below this size, Davidson above it. This size exceeds one unit only for \(f\) above about 0.085; it is about 2.2 at \(f=0.09\) and grows without limit as \(f\) approaches the edge.

The methods also deliver different things. Davidson returns converged individual states in the window, while Lanczos as used here returns the broadened response. The window states alone do not give \(G\) to the tolerance \(\epsilon\), because the lines above \(\omega_w\) are missing: in the model at \(N=4\) and \(\eta=0.005\) hartree this amounts to \(\delta\approx7\) to \(10\times10^{-3}\), mostly in the real part, and typically to somewhat over half of \(\operatorname{Im}G\) at \(\omega_w\) itself (20 to 90%, depending on the random draw), falling to roughly 10% (5 to 25%) at \(4\eta\) below it. Keeping all \(m\) roots, a few of which lie above \(\omega_w\) at this size, still leaves \(\delta\approx7\) to \(9\times10^{-3}\) and a loss at \(\omega_w\) of typically a quarter (10 to 70%). If a fixed number of lowest states is wanted instead of a fixed window, \(m\) no longer grows with \(N\). At constant \(p\) the leading Davidson cost is then \(4nMpm\propto N^3\), and the crossovers with Davidson derived here do not apply.

## Numbers as computed

```
per unit: occupied 4, virtual 16, auxiliary 60
gap 0.2, band widths 0.4 and 1.2, top 2.0 hartree
window top 0.4 hartree = 10.88 eV
half-width eta 0.005 hartree = 0.136 eV
epsilon 1e-04, L = ln(4/epsilon) = 10.597, top*dt = 2.0
counted Householder coefficient of n^3: 1.333333
counted/formula: Davidson s^2 term 0.9965, real-time 1.0225
pair fraction in window: formula 0.04167, enumerated at N=20 0.04168
Davidson line-error limit 2.50e-04 hartree
Davidson N=3 window=0.4: n=576, roots=23, inside=23, vectors/root=3.00, error=8.0e-08 hartree
Davidson N=4 window=0.4: n=1024, roots=43, inside=39, vectors/root=3.07, error=3.8e-08 hartree
Davidson N=5 window=0.4: n=1600, roots=65, inside=62, vectors/root=3.02, error=1.1e-07 hartree
Davidson N=4 window=0.5: n=1024, roots=97, inside=91, vectors/root=3.02, error=3.9e-08 hartree
vectors per root used in the estimate: 4
Lanczos test eta=0.04 hartree: guaranteed steps 133, needed 48, final scaled error 7.5e-11
Lanczos test eta=0.02 hartree: guaranteed steps 266, needed 72, final scaled error 1.9e-14
growth of needed steps when eta is halved: 1.50
real-time test eta=0.02 hartree: 530 time steps, error/peak 0.0172
example Lanczos steps per direction: 1060
example real time: dt 1.00 a.u., T 2119 a.u., evaluations per direction 8480
Runge-Kutta line shift at window top / eta: 0.0171
cost of one Lanczos step / N^3: 15360 operations
cost of one real-time evaluation / N^3: 60800 operations
N=3 operations: full 3.145e+08, Davidson 8.363e+07, Lanczos 7.166e+08, real time 4.176e+10
N=10 operations: full 3.741e+11, Davidson 7.648e+10, Lanczos 4.884e+10, real time 1.547e+12
N=30 operations: full 2.608e+14, Davidson 4.779e+13, Lanczos 1.319e+12, real time 4.176e+13
N=100 operations: full 3.520e+17, Davidson 6.174e+16, Lanczos 4.884e+13, real time 1.547e+15
crossover Lanczos / full: N = 4.97, n = 1578
crossover Lanczos / Davidson: N = 8.51, n = 4631
crossover real time / full: N = 16.19, n = 16769
crossover real time / Davidson: N = 28.64, n = 52508
leading cube-root estimates against full: Lanczos N = 5.19, real time N = 16.42
real time / full crossover grows by 2.014 when eta is divided by 8
real time / Lanczos cost ratio at large N: 31.67
full / Davidson cost ratio at large N: 5.82
window top where Davidson equals full at large N: 0.505 hartree = 13.73 eV, pair fraction 0.0967
```
